Variational form of the mean spherical and optimized random phase approximations

1. Premises and conventions

Consider a classical, homogeneous and isotropic fluid of N identical particles in a volume V at temperature T, in the thermodynamic limit. Write ρ = N/V and β = 1/(k_B T). The pair potential is infinite in the core r < σ and equals a tail w(r) for r > σ. The density is held fixed, and w does not depend on T. The reference system is the hard-sphere fluid of diameter σ at the same density, and its quantities carry the subscript 0. We seek ΔA = A − A₀, the change of the Helmholtz free energy caused by the tail.

All functions of position are real and spherically symmetric. Their Fourier transforms, which are then real too, are defined by

f̂(k) = ∫ d³r f(r) e^(−ik·r) = (4π/k) ∫₀^∞ dr r f(r) sin(kr),

f(r) = ∫ₖ f̂(k) e^(ik·r),   where ∫ₖ stands for ∫ d³k/(2π)³.

For square-integrable functions Parseval's theorem reads

∫ d³r f₁(r) f₂(r) = ∫ₖ f̂₁(k) f̂₂(k).   (1)

Let g(r) be the pair distribution function and h = g − 1. The Ornstein–Zernike relation ĥ = ĉ + ρĉĥ defines the direct correlation function c and gives the structure factor as

S(k) = 1 + ρĥ(k) = 1/[1 − ρĉ(k)].   (2)

Define the reduced tail by v(r) = βw(r) for r > σ and v(r) = 0 for r < σ. We make two assumptions.

(a) The reference functions obey (2), g₀ vanishes in the core, h₀ is square integrable, and S₀(k) lies between two positive constants.

(b) The reduced tail v is square integrable, its transform is bounded, and v̂(0) = ∫ d³r v exists as the limit of integrals over growing spheres. Integrals over all space are read as such limits.

To relate ΔA to g, replace the tail by λw with 0 ≤ λ ≤ 1. The configurational integral Z_λ is the integral of exp[−λ Σ v(r_ij)], with the sum taken over pairs, over all configurations without overlap. The λ-dependent part of βA is −ln Z_λ, so d(βA)/dλ is the mean value of Σ v(r_ij). By the definition of the pair distribution function g_λ at coupling λ, this mean value is V(ρ²/2) ∫ d³r g_λ v. Integration over λ gives

βΔA/V = ∫₀¹ dλ (ρ²/2) ∫ d³r g_λ(r) v(r).   (3)

The excess internal energy U obeys βU/V = (ρ²/2) ∫ d³r g v. Since λ and β enter Z_λ through the product λβ, equation (3) is the same as the integral of ∂(βΔA)/∂β = U from β = 0. When g_λ comes from a closure, (3) defines the energy-route free energy of that closure, with A₀ as a separate input.

2. The closures

Configurations with overlapping cores have zero weight, so any finite values may be given to w inside the core without changing the fluid. We therefore continue βw into the core by writing

φ(r) = v(r) + ψ(r),

where the core function ψ is square integrable and vanishes for r > σ.

The random phase approximation (RPA) is the closure

c(r) = c₀(r) − φ(r)   for all r.   (4)

Inserting it in (2) gives 1/S = 1/S₀ + ρφ̂, that is,

S(k) = S₀(k)/[1 + x(k)],   x(k) = ρS₀(k)φ̂(k).   (5)

Call φ admissible if 1 + x(k) stays above some positive constant for all k. The Cauchy–Schwarz inequality gives |ψ̂|² ≤ (4πσ³/3) ∫ d³r ψ². Hence x is bounded, and for admissible φ the function S lies between two positive constants. The same inequality shows that an admissible φ remains admissible when ψ is changed by a function of sufficiently small square norm.

From (5), S − S₀ = −ρS₀Sφ̂. Dividing by ρ and transforming back, we find

g(r) = g₀(r) − ∫ₖ S₀(k) S(k) φ̂(k) e^(ik·r).   (6)

The second term depends on ψ, and nothing in (4) makes it vanish in the core. The optimized random phase approximation (ORPA) removes this freedom by adding to (4) the condition that ψ be chosen so that

g(r) = 0   for r < σ.   (7)

The mean spherical approximation (MSA) consists of (2), condition (7), and c(r) = −βw(r) for r > σ. For w = 0 these are the Percus–Yevick equations for hard spheres: g₀ = 0 inside the core and c₀ = 0 outside. With this reference, (4) gives c = −βw outside the core, so an ORPA solution solves the MSA. Conversely, take an MSA solution with square-integrable c and with S between two positive constants. The choice ψ = c₀ − c in the core reproduces (4), and φ is admissible because 1 + x = S₀/S. The MSA is thus the ORPA with the Percus–Yevick reference, and one derivation covers both.

3. The free-energy functional

To construct a functional of φ, switch on the whole of φ, core part included, as ξφ with 0 ≤ ξ ≤ 1. Let g_ξ and S_ξ be the RPA functions that belong to ξφ. Since 1 + ξx is a weighted mean of 1 and 1 + x, every ξφ is admissible if φ is. Define

F[φ] = ∫₀¹ dξ (ρ²/2) ∫ d³r g_ξ(r) φ(r).

Write g_ξ = 1 + h_ξ, apply (1) to the term with h_ξ, and use ρĥ_ξ = S_ξ − 1:

(ρ²/2) ∫ d³r g_ξ φ = (ρ²/2) φ̂(0) + (1/2) ∫ₖ [S₀/(1 + ξx) − 1] ρφ̂.

The integrand over k can be rearranged as

(S₀ − 1)ρφ̂ − ξx²/(1 + ξx).

Its first term is a product of two square-integrable functions. Its second term is bounded by a constant times x², uniformly in ξ, and x is square integrable. The integral therefore converges absolutely, and the integrations over ξ and k may be exchanged. With ∫₀¹ dξ x/(1 + ξx) = ln(1 + x) we obtain

F[φ] = (ρ²/2) φ̂(0) + (1/2) ∫ₖ {ln[1 + ρS₀(k)φ̂(k)] − ρφ̂(k)}.   (8)

A second form follows when x is subtracted and added inside the braces. The added part is x − ρφ̂ = ρ²ĥ₀φ̂, and by (1) it combines with the first term of (8) into (ρ²/2) ∫ d³r g₀φ. Because g₀ vanishes in the core, φ may be replaced there by v:

F[φ] = F₁ + (1/2) ∫ₖ [ln(1 + x) − x],   F₁ = (ρ²/2) ∫ d³r g₀ v.   (9)

The term F₁ is of first order in the tail and is independent of ψ.

The path ξφ used here need not satisfy (7), and the integral that defines F includes the core. The equality of F with the energy-route free energy (3) therefore requires a proof, which Sections 4 to 6 supply.

4. The functional derivative

Let φ and φ + χ both be admissible, where the change χ has the properties listed in (b). Let S and g be the RPA functions of φ, and put y(k) = ρS(k)χ̂(k). By (5) the argument of the logarithm factorizes:

1 + ρS₀(φ̂ + χ̂) = (1 + x)(1 + y).

Subtracting (8) for φ from (8) for φ + χ then leaves

F[φ + χ] − F[φ] = (ρ²/2) χ̂(0) + (1/2) ∫ₖ [ln(1 + y) − ρχ̂].

Now subtract and add y in the bracket. The added part is y − ρχ̂ = (S − 1)ρχ̂ = ρ²ĥχ̂. By (1), it contributes (ρ²/2) ∫ d³r hχ, while the term with χ̂(0) equals (ρ²/2) ∫ d³r χ. Since 1 + h = g, the result is

F[φ + χ] − F[φ] = (ρ²/2) ∫ d³r g(r) χ(r) + (1/2) ∫ₖ [ln(1 + y) − y].   (10)

This identity holds for finite χ.

For |y| ≤ 1/2 the power series of the logarithm gives |ln(1 + y) − y| ≤ y². For small χ the last term of (10) is therefore bounded by a constant times ∫ d³r χ², and the term linear in χ is the first one. We define the functional derivative by δF = ∫ d³r [δF/δφ(r)] δφ(r), with the integral over all space. Then

δF/δφ(r) = (ρ²/2) g(r),   (11)

both inside and outside the core. Expanding the last term of (10) to the next order gives the second variation,

d²F[φ + tχ]/dt² at t = 0 equals −(ρ²/2) ∫ₖ S(k)² χ̂(k)².   (12)

It is negative for every nonzero χ. The admissible functions form a convex set, because 1 + x is an affine function of φ, and F is strictly concave on this set.

5. Stationarity in the core

Hold the tail fixed and let χ vanish outside the core. If g = 0 in the core, the linear term of (10) vanishes for every such χ, and F is stationary. Conversely, suppose that F is stationary, and choose χ equal to a small multiple of g inside the core. This choice is allowed because h is square integrable. The linear term is then proportional to the integral of g² over the core, and it vanishes only if g = 0 there, apart from a set of zero volume. Hence

F is stationary with respect to ψ  ⇔  g(r) = 0 for r < σ.   (13)

The core condition of the ORPA and the MSA is the Euler–Lagrange equation of (8).

Let φ* = v + ψ* be an admissible solution of (13), with structure factor S*. Take any other admissible core function ψ and put χ = ψ − ψ* in (10). The linear term drops out, leaving

F[v + ψ] − F[φ*] = (1/2) ∫ₖ [ln(1 + y) − y],   y = ρS*χ̂.   (14)

For y > −1 we have ln(1 + y) ≤ y, with equality only at y = 0. The right side of (14) is therefore negative unless χ = 0, and the stationary point is the global maximum of F over the admissible core functions.

Three consequences follow. First, there is at most one admissible solution, since each of two distinct solutions would give a larger F than the other. Second, an error χ in the core function produces an error in F that is of second order in χ. Third, the inequality ln(1 + x) ≤ x applied to (9) gives an upper bound, so that for any admissible trial function ψ

F[v + ψ] ≤ F[φ*] ≤ F₁.   (15)

6. The energy route in closed form

We add one premise.

(c) For each λ in 0 ≤ λ ≤ 1 the closure with tail λv has an admissible solution ψ_λ, which is continuously differentiable with respect to λ in the square norm.

Put φ_λ = λv + ψ_λ and let g_λ be its pair distribution function. By (11) and the chain rule,

dF[φ_λ]/dλ = (ρ²/2) ∫ d³r g_λ(r) [v(r) + ∂ψ_λ(r)/∂λ].

The function ∂ψ_λ/∂λ vanishes outside the core, and g_λ vanishes inside it. Their product is zero, so

dF[φ_λ]/dλ = (ρ²/2) ∫ d³r g_λ(r) v(r).   (16)

This is the integrand of (3). At λ = 0 the choice ψ = 0 gives g = g₀, which satisfies (7) by premise (a). By uniqueness ψ₀ = 0 at this end of the path, and F[0] = 0 by (8). Integrating (16) from 0 to 1 therefore turns (3) into

βΔA/V = F[φ*] = maximum over admissible ψ of F[v + ψ].   (17)

Written out, with w denoting the tail continued into the core by βw = ψ*, the result is

βΔA/V = (ρ²/2) βŵ(0) + (1/2) ∫ₖ {ln[1 + ρS₀(k)βŵ(k)] − ρβŵ(k)}.   (18)

Under premises (a) to (c), equation (18) is the energy-route free energy of the ORPA, and of the MSA when the reference is the Percus–Yevick one. It requires the solution at full coupling alone. With φ* = c₀ − c and 1 + x = (1 − ρĉ)/(1 − ρĉ₀), it can be expressed through the direct correlation functions:

βΔA/V = (ρ²/2)[ĉ₀(0) − ĉ(0)] + (1/2) ∫ₖ {ln[(1 − ρĉ)/(1 − ρĉ₀)] + ρ(ĉ − ĉ₀)}.   (19)

The argument that led to (16) applies to any differentiable change of the tail along which the solution stays admissible and differentiable. The induced change of ψ* drops out, and the derivative of βΔA/V with respect to βw(r) at r > σ is ρ²g(r)/2. The energy-route free energy is consequently the same for all such paths from the reference system to a given tail.

7. A finite basis for the core function

Restrict ψ to the form Σ aₙeₙ(r), with finitely many linearly independent core functions eₙ. Equations (11) and (12) give

∂F/∂aₙ = (ρ²/2) Mₙ,   Mₙ = ∫ d³r g eₙ,

∂Mₙ/∂aₘ = −Hₙₘ,   Hₙₘ = ∫ₖ S² êₙ êₘ.   (20)

The matrix H is positive definite. At the restricted maximum all the moments Mₙ vanish, and linearizing them in the coefficients gives Newton's step

a → a + H⁻¹M.   (21)

By (10), a step δa raises F by at most (ρ²/2) M·δa. By (15), every admissible iterate gives a lower bound on the ORPA free energy.

At the restricted maximum g is orthogonal to every eₙ, although it need not vanish at each point of the core. The derivative ∂ψ_λ/∂λ is a combination of the eₙ, so its integral with g_λ is still zero. Equation (16) therefore holds within the finite basis, provided the restricted maximum satisfies (c), and this maximum equals the integral (3) taken with the restricted solutions.

8. Illustration: a model of liquid tin with a Friedel tail

We represent liquid tin at T = 600 K by a model whose parameters are all assumed, so the results below are those of the model. The assumed density is ρ = 35 nm⁻³, the assumed core diameter is σ = 0.28 nm, and each atom is assumed to supply z = 4 free electrons. The tail is taken to be

w(r) = ε (σ/r)³ cos(2k_F r),   k_F = (3π²zρ)^(1/3),

with an assumed amplitude ε = 40 meV. The packing fraction is η = πρσ³/6 = 0.402, the reduced amplitude is B = βε = 0.774, and 2k_F = 32.1 nm⁻¹. We write q = kσ and Q = 2k_Fσ = 9.00.

To transform the tail, use cos(Qs) sin(qs) = [sin((q + Q)s) + sin((q − Q)s)]/2 with s = r/σ. An integration by parts gives

J(p) = ∫₁^∞ ds sin(ps)/s² = sin p − p Ci(|p|),

where Ci(p) = −∫ₚ^∞ dt (cos t)/t is the cosine integral and J(0) = 0. Hence

v̂(k) = (2πσ³B/q) [J(q + Q) + J(q − Q)],   v̂(0) = −4πσ³B Ci(Q).   (22)

This transform is continuous and tends to zero at large k, and v² is bounded by a multiple of r⁻⁶, so premise (b) holds.

For the reference we take the Wertheim–Thiele solution of the Percus–Yevick equations, which makes the closure the MSA. Inside the core

c₀(r) = −α₁ + 6ηα₂ s − (ηα₁/2) s³,

α₁ = (1 + 2η)²/(1 − η)⁴,   α₂ = (1 + η/2)²/(1 − η)⁴,

and the contact value is g₀(σ⁺) = (1 + η/2)/(1 − η)². The trial core function is the quartic with eₙ = sⁿ for n = 0, 1, 2, 3, 4.

The steps of φ and c₀ at r = σ make their transforms decay as k⁻². We therefore use (1) to move the most slowly decaying part of each integral into real space. Equations (6) and (9) become

g(r) = g₀(r) − φ(r) − ∫ₖ (S₀S − 1) φ̂ e^(ik·r),

F = F₁ − (ρ²/4) ∫ d³r φ² + (1/2) ∫ₖ [ln(1 + x) − x + ρ²φ̂²/2],   (23)

and H is split in the same way through S² = 1 + (S² − 1). In F₁ we may replace h₀ by h₀ − c₀, because c₀ vanishes wherever v does not. Equation (2) gives ĥ₀ − ĉ₀ = ρĉ₀²S₀, so

F₁ = (ρ²/2) v̂(0) + (ρ³/2) ∫ₖ ĉ₀² S₀ v̂.   (24)

The remaining integrals over k are evaluated by the midpoint rule for 0 ≤ q ≤ 50, with intervals of width 0.50 placed so that Q lies halfway between two nodes. The free energy per particle in units of k_B T is F/ρ, and (24) gives F₁/ρ = -0.940.

Starting from ψ = 0, we take four steps (21) with H held at its initial value. The fourth step raises F/ρ by at most 1.1 × 10⁻⁵. The resulting coefficients are

a₀ = -0.57, a₁ = -25.40, a₂ = 68.88, a₃ = -61.88, a₄ = 18.47.

Both ψ = 0 and this quartic keep 1 + x positive at every node of the integration. They give the following values.

Quantity | Hard spheres | RPA with ψ = 0 | Optimized quartic
F/ρ | 0 | -1.172 | -1.088
g(σ/4) | 0 | 0.57 | 0.09
g(σ/2) | 0 | -0.30 | -0.03
g(3σ/4) | 0 | -0.07 | 0.01
g(σ⁺) | 3.36 | 4.01 | 3.59
S at q = 8 | 0.99 | 1.31 | 1.21
S at q = 10 | 0.73 | 0.63 | 0.63

The optimization reduces the sum of the squares of the three tabulated core values of g, and it raises the free energy by 4.3 meV per atom. The optimized φ̂ is negative at q = 8, below Q, and positive at q = 10, above Q. By (5), the tail therefore raises S above S₀ at the first wave number and lowers it at the second.

For the energy route we repeat the optimization at λ = 1/2. The integrand of (3), divided by ρ, is -0.940 at λ = 0, -1.088 at λ = 1/2 and -1.239 at λ = 1. Simpson's rule, with weights 1/6, 2/3 and 1/6, gives βΔA/N = -1.088, and the closed form at λ = 1 gives -1.088.

The optimized quartic thus yields ΔA/N = -56.3 meV. Under premise (c), the bounds (15) place the MSA free energy of the model between this value and the first-order value of -48.6 meV per atom.